\section*{Oxide thickness and density from Kiessig fringes}

\subsection*{Reflectivity of a stack}

X-rays of wavelength $\lambda$, polarised parallel to the surface, strike flat, homogeneous, non-absorbing layers with sharp interfaces at a small grazing angle $\alpha$ ($\sin\alpha\approx\alpha$; radians in formulas). Depth $z$ points inward, the time factor is $e^{-i\omega t}$, and medium 0 is vacuum. In medium $j$, with thickness $d_j$ and density $\rho_j$ of electrons treated as free, the field obeys $\psi''+k_j^2\psi=0$ with
\begin{equation}
k_j=\frac{2\pi}{\lambda}\sqrt{\alpha^2-\alpha_{c,j}^2},\qquad \alpha_{c,j}^2=\frac{r_e\lambda^2\rho_j}{\pi},
\label{eq:k}
\end{equation}
where $r_e$ is the classical electron radius. We take $\alpha$ above every critical angle $\alpha_{c,j}$.

Let $X_j$ be the ratio of upward to downward amplitude at the bottom of medium $j$. Just below that interface the ratio is $X_{j+1}p^2$, with $p=\exp(ik_{j+1}d_{j+1})$. Matching $\psi$ and $\psi'$ gives the Parratt recursion
\begin{equation}
X_j=\frac{r_{j,j+1}+X_{j+1}p^2}{1+r_{j,j+1}X_{j+1}p^2},\qquad r_{j,j+1}=\frac{k_j-k_{j+1}}{k_j+k_{j+1}},
\end{equation}
starting from $X=0$ in the semi-infinite substrate. Equivalently, $(\psi,\psi')^T$ is carried down the stack by the ordered product of unimodular Abeles matrices
\begin{equation}
M_j=\begin{pmatrix}\cos k_jd_j & k_j^{-1}\sin k_jd_j\\ -k_j\sin k_jd_j & \cos k_jd_j\end{pmatrix}.
\end{equation}

\subsection*{One film}

For one film, write $d=d_1$, $\alpha_c=\alpha_{c,1}$, $a=r_{01}>0$ and $b=r_{12}$. The reflectivity is
\begin{equation}
R=|X_0|^2=1-\frac{(1-a^2)(1-b^2)}{1+a^2b^2+2ab\cos 2k_1d}.
\label{eq:R}
\end{equation}
It touches its lower envelope where $ab\cos 2k_1d=-|ab|$, that is, at $k_1d=\pi m$:
\begin{equation}
\alpha_m^2=\alpha_c^2+\left(\frac{m\lambda}{2d}\right)^2.
\label{eq:m}
\end{equation}
The order $m$ is half-integer for $ab>0$ (substrate richer in electrons than the film) and integer for $ab<0$. At large $m$ the period in $q=4\pi\alpha/\lambda$ tends to $2\pi/d$.

\subsection*{The data}

A model oxide on silicon is probed at $\lambda=0.154$ nm. Three contacts with the lower envelope, successively $N=8$ fringes apart, lie at
\[
\alpha_A=0.242^\circ,\qquad \alpha_B=0.516^\circ,\qquad \alpha_C=0.854^\circ.
\]
These readings are made for the exercise and rounded; each has an independent standard error $\sigma=0.001^\circ$. Find the orders, thickness and electron density.

\subsection*{Inversion and errors}

Set $y=\alpha^2$ and $m_{A,C}=m_B\mp N$. Equation~(\ref{eq:m}) gives $y_C-y_A=Nm_B\lambda^2/d^2$ and $D\equiv y_C-2y_B+y_A=N^2\lambda^2/2d^2$. Dividing, then differentiating,
\begin{equation}
m_B=\frac{N(y_C-y_A)}{2D},\qquad
\delta m_B=\frac{(N/2-m_B)\,\delta y_C+2m_B\,\delta y_B-(N/2+m_B)\,\delta y_A}{D}.
\end{equation}
To first order $\delta y=2\alpha\,\delta\alpha$, and independent errors add in quadrature: $m_B=10.51\pm0.10$. The nearest integer is over four standard errors away, so we fix $m_B=10.5$. The oxide therefore has a lower electron density than the substrate.

The outer readings now give
\begin{equation}
d=\lambda\sqrt{\frac{Nm_B}{y_C-y_A}},\qquad \alpha_c^2=\frac{m_C^2y_A-m_A^2y_C}{4Nm_B},
\end{equation}
with differentials
\begin{equation}
\frac{\delta d}{d}=-\frac{\alpha_C\,\delta\alpha_C-\alpha_A\,\delta\alpha_A}{\alpha_C^2-\alpha_A^2},\qquad
\delta\alpha_c=\frac{m_C^2\alpha_A\,\delta\alpha_A-m_A^2\alpha_C\,\delta\alpha_C}{4Nm_B\alpha_c}.
\end{equation}
Quadrature yields $d=(98.74\pm0.13)$ nm and $\alpha_c=(0.2147\pm0.0012)^\circ$. By Eq.~(\ref{eq:k}), $\delta\rho_1/\rho_1=2\,\delta\alpha_c/\alpha_c$, so the model film has $\rho_1=(660\pm7)$ nm$^{-3}$. The readings were generated from the assumed values 98.7 nm and $0.215^\circ$; both are recovered within one standard error.

\subsection*{Two systematic errors}

At fixed orders, a common angular offset $\epsilon$ gives $\delta d/d=-\epsilon/(\alpha_A+\alpha_C)$, so $\epsilon=0.005^\circ$ shifts $d$ by $-0.45$ nm.

Contacts also differ from minima, because at a contact $R$ shares the slope of its envelope. An assumed substrate critical angle of $0.22^\circ$ makes the contrast weak: $\rho_2/\rho_1-1=5.0$\,\%. Minimising Eq.~(\ref{eq:R}) for the fitted film then places the middle minimum $0.0030^\circ$ above its contact. Mistaking one for the other would bias that reading by more than $2\sigma$.